# Why 4H-SiC Injects More Fowler-Nordheim Current into SiO2 than Silicon

**Q.** I want to compare gate oxides on n-channel 4H-SiC and silicon devices at the same oxide field. Silicon carbide has much the wider gap, so I would expect it to hold its electrons better. Why is it said to leak more?

**A.** An electron entering the oxide does not cross the semiconductor gap. It starts near the semiconductor conduction edge and must pass below the conduction edge of SiO2. The relevant energy is the distance $\Phi$ from the emitting level up to the oxide edge. I take the rough effective values $\Phi=2.7$ eV for 4H-SiC and 3.1 eV for silicon.

Let $x$ run into the oxide from the interface, let $F>0$ be the magnitude of the oxide field, and let $q>0$ be the elementary charge. With the gate positive, and with energy measured from the emitting level, the barrier is

$$U(x)=\Phi-qFx ,\qquad w=\frac{\Phi}{qF},$$

where $w$ is the depth at which the electron emerges into the oxide conduction band. This triangle requires an oxide voltage above $\Phi/q$; otherwise the electron reaches the gate while still under the barrier. A 50 nm oxide at 8 MV/cm drops 40 V, so the condition holds easily.

**Q.** How does the offset turn into a current?

**A.** First find the tunnelling probability. Let $m$ be the electron mass in the oxide, taken equal for both devices. Under the barrier, $\psi''=\kappa^2\psi$ with $\kappa(x)=\sqrt{2mU(x)}/\hbar$. For a slowly varying barrier the amplitude falls as $\exp(-\int\kappa\,dx)$. The probability is its square, so its exponent is

$$G=2\int_0^w\kappa\,dx .$$

Put $x=ws$. Then $U=\Phi(1-s)$, $\kappa=\kappa_0\sqrt{1-s}$ with $\kappa_0=\sqrt{2m\Phi}/\hbar$, and $dx=w\,ds$. Since $\int_0^1\sqrt{1-s}\,ds=2/3$,

$$G=\frac43\kappa_0w=\frac{4\sqrt{2m}\,\Phi^{3/2}}{3q\hbar F}\equiv\frac BF .$$

For $m=0.42\,m_0$, where $m_0$ is the free-electron mass, $B$ is 241.6 MV/cm for silicon and 196.4 MV/cm for SiC. At 8 MV/cm the exponents are $241.6/8=30.20$ and $196.4/8=24.55$. The difference of 5.65 gives SiC an exponential advantage of about 285.

**Q.** Is that because the barrier is lower, or because it is thinner?

**A.** Both, and the width matters more. In $G=(4/3)\kappa_0w$, the width contributes a factor $\Phi$ and the height a factor $\Phi^{1/2}$. Thus two thirds of the change in $\ln G$ comes from width and one third from height.

At 8 MV/cm the width falls from 3.875 to 3.375 nm. Changing the width alone, with the height held at 3.1 eV, lowers $G$ by 3.90. Changing the height alone, with the silicon width held fixed, lowers it by 2.02. These are artificial triangles whose slopes no longer match the chosen field. Their reductions do not add up to 5.65 because the two factors multiply.

**Q.** A probability is not yet a current density. Could the prefactor undo the difference?

**A.** Not in the standard Fowler-Nordheim model. It assumes a deep, degenerate, free-electron-like emitter, the same on both sides of our comparison. Let $E$ be the energy of motion normal to the interface and $E_F$ the Fermi energy. The transmission $T$ is taken to depend on $E$ alone, which neglects the change in lateral kinetic energy caused by the different oxide mass. Including spin, the current is

$$J=2q\int\frac{d^3k}{(2\pi)^3}\,v_x\,T(E).$$

Here $v_x\,dk_x=dE/\hbar$. At zero temperature the occupied lateral states fill a disc with $\hbar^2k_\parallel^2/(2m_0)\le E_F-E$, whose area is $2\pi m_0(E_F-E)/\hbar^2$. Hence

$$J=\frac{2q}{8\pi^3}\frac1\hbar\frac{2\pi m_0}{\hbar^2}\int(E_F-E)T\,dE
=\frac{qm_0}{2\pi^2\hbar^3}\int(E_F-E)T\,dE .$$

Set $\varepsilon=E_F-E$. An electron at depth $\varepsilon$ sees a barrier $\Phi+\varepsilon$. To first order, $G(\Phi+\varepsilon)=G(\Phi)+\varepsilon/d$, where

$$\frac1d=\frac{dG}{d\Phi}=\frac{2\sqrt{2m\Phi}}{q\hbar F},\qquad
d=\frac{q\hbar F}{2\sqrt{2m\Phi}} .$$

The emitter is deep compared with $d$, which is about 0.07 eV here, so the integral may run to infinity. With $T=e^{-G}$ and $\int_0^\infty\varepsilon e^{-\varepsilon/d}d\varepsilon=d^2$,

$$J=\frac{qm_0}{2\pi^2\hbar^3}\,\frac{q^2\hbar^2F^2}{8m\Phi}\,e^{-G}
=\frac{q^3m_0F^2}{16\pi^2\hbar m\Phi}\,e^{-B/F}.$$

The ratio at equal field, oxide mass and supply is therefore

$$\frac{J_{\rm SiC}}{J_{\rm Si}}=\frac{\Phi_{\rm Si}}{\Phi_{\rm SiC}}
\exp\!\left(\frac{B_{\rm Si}-B_{\rm SiC}}F\right).$$

At 8 MV/cm it is $1.148\times285.1\approx327$. The currents are $5.8\times10^{-6}$ A/cm² for silicon and $1.9\times10^{-3}$ A/cm² for SiC. Direct summation without linearizing $G$ gives currents 3 to 4 percent below the formula. The sign follows from the upward curvature of $\Phi^{3/2}$: the linear form underestimates the exponent $G$ for deeper electrons.

**Q.** You set $T=e^{-G}$. What about reflection at the interface?

**A.** It adds a factor that we can find by matching. Let $m_z$ be the emitter mass normal to the interface, $k$ its wave number, $v_k=\hbar k/m_z$ and $v_\kappa=\hbar\kappa_0/m$. For incident amplitude $a$, reflected amplitude $ra$ and interface value $\psi_0$, continuity of $\psi$ and of $\psi'$ divided by mass gives

$$a(1+r)=\psi_0,\qquad \frac{ik}{m_z}a(1-r)=-\frac{\kappa_0}{m}\psi_0 .$$

The second equation is $a(1-r)=i(v_\kappa/v_k)\psi_0$. Adding it to the first gives $2a=\psi_0(1+iv_\kappa/v_k)$, so $|\psi_0|^2/|a|^2=4v_k^2/(v_k^2+v_\kappa^2)$.

Near the exit the outgoing solution is the Airy combination $\mathrm{Bi}+i\,\mathrm{Ai}$. Its large-argument forms have the same coefficient on both sides of the turning point, so the emerging flux is $v_\kappa|\psi_0|^2e^{-G}$. Dividing by the incident flux $v_k|a|^2$,

$$T\simeq\frac{4v_kv_\kappa}{v_k^2+v_\kappa^2}\,e^{-G}.$$

For a normal kinetic energy of 0.2 eV and normal masses of $0.916\,m_0$ in silicon (the two lowest valleys on the (100) face) and $0.33\,m_0$ in SiC (the (0001) face), the full Airy solution gives a transmission ratio of 480. The exponentials alone give 285. Interface matching thus favours SiC by another factor of about 1.7 in this case.

**Q.** Does the factor of 327 apply at other fields?

**A.** No. The difference in $B$ is divided by $F$, so the ratio falls as the field rises, although both currents grow:

| $F$ (MV/cm) | Si (A/cm²) | SiC (A/cm²) | ratio |
|---|---|---|---|
| 4 | $1.1\times10^{-19}$ | $1.0\times10^{-14}$ | $9.3\times10^4$ |
| 6 | $1.4\times10^{-10}$ | $3.0\times10^{-7}$ | $2.2\times10^3$ |
| 8 | $5.8\times10^{-6}$ | $1.9\times10^{-3}$ | 327 |
| 10 | $3.8\times10^{-3}$ | 0.40 | 106 |

A large ratio at low field can therefore accompany a very small current. The table is for zero temperature. Since $d$ is proportional to $F$, it is only about 0.035 eV at 4 MV/cm, comparable with $k_BT$ (0.026 eV at 300 K, 0.039 eV at 450 K), so for a hot device the low-field rows understate both currents and overstate the ratio. For a design limit set by this current, the equal-current field is more useful. SiC reaches the 8 MV/cm silicon current at 6.56 MV/cm. Equating exponents alone would give $8\times196.4/241.6=6.50$ MV/cm. The slightly higher value arises because the prefactor, proportional to $F^2/\Phi$, is smaller for SiC at the reduced field.

**Q.** My emitter is an inversion layer, not a deep metal. Does the explanation survive?

**A.** It does within a one-subband model, but the numbers change considerably. If depletion charge and interface-trapped charge are neglected, Gauss's law gives the same free sheet charge $\epsilon_{\rm ox}F$ in both devices. At 8 MV/cm this is $1.72\times10^{13}$ electrons/cm². Then $J=\epsilon_{\rm ox}F\,\Gamma$, where $\Gamma$ is the escape rate per electron.

To find $\Gamma$, let $z$ run into the semiconductor and first treat the oxide as a hard wall. Multiply the bound-state equation by $2\psi'$, with $\psi$ real and normalized:

$$-\frac{\hbar^2}{2m_z}\frac{d}{dz}(\psi')^2+(V-E)\frac{d}{dz}\psi^2=0 .$$

Integrate from zero to infinity. The second term is integrated by parts, and its boundary terms vanish because $\psi$ vanishes at both ends. This leaves

$$\frac{\hbar^2}{2m_z}\psi'(0)^2=\int_0^\infty\frac{dV}{dz}\psi^2dz\equiv f .$$

For the layer's own field, Gauss's law gives $dV/dz=qF_s(1-P)$, where $P(z)=\int_0^z\psi^2dz'$ and $F_s=\epsilon_{\rm ox}F/\epsilon_s$, with $\epsilon_s$ the semiconductor permittivity. Since $\psi^2dz=dP$, the mean force is $f=qF_s\int_0^1(1-P)dP=qF_s/2$.

Now allow slight penetration into the oxide. Matching derivatives divided by mass gives $\psi(0)=m\psi'(0)/(m_z\kappa)$, where $\kappa$ is evaluated at the interface for the confined level. The escaping flux is

$$\Gamma=\frac{\hbar\kappa}{m}\psi(0)^2e^{-G}
=\frac{\hbar\kappa}{m}\frac{m^2}{m_z^2\kappa^2}\frac{2m_zf}{\hbar^2}e^{-G}
=\frac{2fm}{m_z\hbar\kappa}e^{-G}.$$

This is a leading-order result for $v_k\ll v_\kappa$ and large $G$; the first condition is only marginally met in SiC. Against the complex-energy resonance of a linear well with the same mean force, it is 2 percent high for silicon and 15 percent high for SiC.

I find the level from a one-subband calculation that is self-consistent for a hard wall. I then lower it by $f\delta$, with $\delta=m/(m_z\kappa)$, to allow for penetration at fixed potential. This places the level 0.275 eV above the surface band edge in silicon and 0.407 eV above it in SiC. If 3.1 and 2.7 eV are band-edge offsets, $G$ must use $\Phi$ minus these energies. The currents become $3.6\times10^{-4}$ and 1.5 A/cm², with a ratio near 4200. SiC gains here from its lighter normal mass and its larger surface field, both of which raise the level and also increase the prefactor of $\Gamma$.

The fixed potential is an approximation. If the potential readjusts, the charge moves towards the oxide by about $\delta$, and the level measured from the surface band edge falls by $qF_s\delta=2f\delta$ instead of $f\delta$. To first order the extra drop is about 0.01 eV in silicon and 0.04 eV in SiC. These estimates still use the leading-order rate. Solving the one-subband problem numerically with the oxide included gives a ratio near 3900 at fixed potential. With the potential readjusted, the levels are 0.264 and 0.372 eV, the currents $3.0\times10^{-4}$ and 0.79 A/cm², and the ratio near 2700.

The single subband is a further simplification. To hold all the charge in silicon, the lowest subband would have to be filled at zero temperature to about 0.11 eV above its level. The one-subband potential, however, flattens out only about 0.04 eV above that level, and electrons with more energy could escape into the bulk. A single filled subband is therefore not a consistent ground state for silicon. A real silicon layer fills more than one subband, and this matters. The four higher silicon valleys have a normal mass of $0.19\,m_0$, lighter than that of SiC, so they escape much faster. In a multi-subband calculation at 300 K with $10^{17}$ acceptors/cm³, the lowest silicon subband holds only about 60 percent of the electrons. If the four higher valleys escape without a lateral-momentum penalty, as is assumed below for SiC, they carry about four fifths of the silicon current and the ratio falls to about 600; counting only the two lowest valleys it is about 3100. The model also ignores the lateral mass mismatch: conserving the lateral wave number within a silicon valley of lateral mass $0.19\,m_0$ raises the one-subband silicon current by about 1.6. The currents and ratios found here are estimates within the model, not device predictions. Charge trapped at the interface, which can be substantial in SiC, takes up part of $\epsilon_{\rm ox}F$. It reduces the free sheet density and the surface field, and with them the level, so it lowers the SiC current from the layer and the ratio.

These shifts also show how uncertain the absolute currents are. If your barrier heights were fitted to tunnelling currents, part of the confinement energy may already be in them and must not be subtracted again.

**Q.** Which other assumptions could change the comparison?

**A.** Taken one at a time at 8 MV/cm, in the deep-emitter model, these are the sizes:

- **Image force.** Changing only the exponent at the Fermi level, it raises the silicon current 6.6 times and the SiC current 4.5 times, leaving a ratio of 224; summing over the emitter states gives 6.5, 4.4 and 222.
- **Temperature.** With offsets held fixed, thermal occupation gives ratios of 315 at 300 K and 299 at 450 K. Any drift of the offsets is additional.
- **Offset.** A SiC value of 2.6 or 2.8 eV, with silicon held at 3.1 eV, changes the ratio to about 1300 or 80.
- **Oxide mass.** A common value of 0.35 or $0.50\,m_0$ gives about 200 or 550. The oxide band is taken as parabolic throughout; a two-band form, $\kappa^2=2mU(1-U/E_g)/\hbar^2$ with oxide gap $E_g$, lowers $\kappa$ more for the higher barrier and so reduces the ratio, to about 110 for $E_g=9$ eV at the same mass.

Lateral momentum is a more basic assumption. On the (0001) face, the SiC conduction valleys have a lateral wave number $k_\parallel$ of about 11.8 nm⁻¹. If it were strictly conserved in a parabolic oxide band, the barrier would rise by $\hbar^2k_\parallel^2/(2m)\approx12.6$ eV. A parabolic band is not reliable that far out, but the size shows that the simple model needs another source of lateral momentum. I assume that interface and oxide disorder supplies it without a severe loss of prefactor. That is not derived here. A loss factor of about $3\times10^{-3}$ for SiC alone would cancel the 327-fold excess.

**Q.** How should I set this beside a real power MOSFET?

**A.** A 50 nm gate oxide is a realistic thickness, but 8 MV/cm is a stress field, well above normal operation and not far below a rough breakdown scale of 10 MV/cm. Real oxides also trap charge, which breaks the assumption of a uniform field. Suppose $N=10^{12}$ electrons/cm² sit at mid-oxide while the voltage $V$ across the oxide is fixed. The field on the gate side exceeds the injecting field $F_c$ by $qN/\epsilon_{\rm ox}$. For thickness $t$,

$$V=F_c\frac t2+\left(F_c+\frac{qN}{\epsilon_{\rm ox}}\right)\frac t2,
\qquad F_c=\frac Vt-\frac{qN}{2\epsilon_{\rm ox}} .$$

The injecting field falls by 0.23 MV/cm, multiplying the current by 0.38 for silicon and 0.45 for SiC. Equal oxide voltage and thickness therefore do not guarantee equal injecting field once the oxides have charged differently. Equal gate voltage does not guarantee it even for uncharged oxides: with the same gate material, the oxide voltage in SiC is lower by about the 0.4 V difference in barrier, or 0.08 MV/cm across 50 nm. Trap-assisted current is a separate path, which this model omits. The numerical output below gives the remaining inputs and intermediate values.

## Table of computed values

```
Oxide field 8.0 MV/cm; thickness 50 nm; drop 40 V
Oxide mass 0.42 m0; static permittivity 3.9
Si: offset 3.1 eV; barrier width 3.875 nm
Si: B 241.6 MV/cm; exponent G 30.20
Si: energy width d 0.0684 eV
Si: J formula 5.786e-06 A/cm2; state sum 5.606e-06 A/cm2
SiC: offset 2.7 eV; barrier width 3.375 nm
SiC: B 196.4 MV/cm; exponent G 24.55
SiC: energy width d 0.0733 eV
SiC: J formula 1.894e-03 A/cm2; state sum 1.823e-03 A/cm2
Exponent difference 5.653; exponential factor 285.1
Prefactor ratio 1.148; J ratio SiC/Si 327.4
Drop in G: width only 3.90; height only 2.02
At 4 MV/cm: J Si 1.10e-19, SiC 1.03e-14 A/cm2; ratio 9.33e+04
At 6 MV/cm: J Si 1.38e-10, SiC 2.98e-07 A/cm2; ratio 2.15e+03
At 8 MV/cm: J Si 5.79e-06, SiC 1.89e-03 A/cm2; ratio 327
At 10 MV/cm: J Si 3.80e-03, SiC 4.01e-01 A/cm2; ratio 106
SiC field for the Si current at 8 MV/cm: 6.56 MV/cm
Airy transmission at 0.2 eV kinetic energy: Si 5.17e-14, SiC 2.48e-11; ratio 480
Neglected effects at 8 MV/cm (each taken alone):
Si: optical permittivity 11.7; image lowering 0.62 eV; J factor 6.62
SiC: optical permittivity 6.6; image lowering 0.53 eV; J factor 4.52
J ratio with image force: 224
300 K, fixed offsets: J factor Si 1.29, SiC 1.25; ratio 315
450 K, fixed offsets: J factor Si 1.83, SiC 1.68; ratio 299
Inversion sheet density, both: 1.72e+13 cm^-2
Si: normal mass 0.916 m0; permittivity 11.7; surface field 2.67 MV/cm
Si: confined level 0.275 eV; J 3.59e-04 A/cm2; rate formula/resonance 1.02
SiC: normal mass 0.330 m0; permittivity 10.0; surface field 3.12 MV/cm
SiC: confined level 0.407 eV; J 1.50e+00 A/cm2; rate formula/resonance 1.15
J ratio with confined layers: 4180
Trapped electrons 1e+12 cm^-2 at mid-oxide, fixed voltage: field drop 0.232 MV/cm
J factor from trapping: Si 0.38, SiC 0.45
J ratio for SiC offset 2.6 eV: 1313; 2.8 eV: 80
J ratio for oxide mass 0.35 m0: 200; 0.50 m0: 548
SiC lattice constant 0.308 nm; valley lateral wave number 11.78 nm^-1
Barrier added by strict lateral conservation, parabolic oxide: 12.6 eV
Prefactor penalty that would cancel the SiC excess: 3.05e-03
```
